# Two-sided Padé bounds for Stieltjes series, applied to the dispersion of a purge gas

A few Cauchy coefficients of a gas, together with its absorption threshold, enclose its refractive index between two computable numbers. The enclosure rests on Padé approximants of a Stieltjes function. This tutorial derives the bounds and then applies them to a model gas that stands in for nitrogen in a vacuum-ultraviolet beam path.

## 1. Premises and conventions

Let $\mu$ be a nonnegative measure on $t\ge 0$ with finite moments and infinitely many points in its support:

$$\mu_n=\int t^n\,d\mu(t),\qquad f(z)=\int\frac{d\mu(t)}{1+zt},\qquad z>0 .$$

A nonzero polynomial has finitely many zeros, so $\int p^2\,d\mu>0$ for every real polynomial $p\neq0$.

The finite geometric sum gives

$$f(z)=\sum_{n=0}^{K-1}\mu_n(-z)^n+(-z)^K\int\frac{t^K}{1+zt}\,d\mu .$$

The last term is at most $\mu_Kz^K$ in magnitude. The series $\sum\mu_n(-z)^n$ is therefore asymptotic to $f$ as $z\to0^+$, whether or not it converges.

The Padé approximant $[L/M]=P/Q$ has $\deg P\le L$, $\deg Q\le M$, $Q(0)=1$, and agrees with the series through $z^{L+M}$. There is at most one such function. If $\hat P/\hat Q$ is another, then $P\hat Q-\hat PQ$ has degree at most $L+M$ but is $O(z^{L+M+1})$, so it vanishes.

**Result.** For $z>0$ and $N\ge1$,

$$[N-1/N](z)<f(z)<[N/N](z).$$

The lower sequence rises with $N$ and the upper one falls. All poles are simple, lie on the negative axis and have positive residues. Both sequences converge to $f(z)$ if $\sum_{n\ge1}\mu_n^{-1/(2n)}=\infty$.

## 2. A lower bound from a minimisation

Fix $z>0$. For a real polynomial $p$ of degree at most $N-1$, define

$$J[p]=\int\frac{\left[1-(1+zt)p(t)\right]^2}{1+zt}\,d\mu
=f(z)-2\int p\,d\mu+\int(1+zt)p^2\,d\mu .$$

The quadratic part is positive definite, so $J$ has a unique minimiser $p_N$. Setting the variation along any polynomial $h$ of degree at most $N-1$ to zero gives

$$\int\left[1-(1+zt)p_N(t)\right]h(t)\,d\mu=0. \tag{1}$$

With $h=p_N$ this reads $\int(1+zt)p_N^2\,d\mu=\int p_N\,d\mu$. Hence

$$J[p_N]=f(z)-G_N(z),\qquad G_N(z)=\int p_N\,d\mu .$$

Write $p_N=\sum_{j=0}^{N-1}a_jt^j$ and take $h=t^i$ in (1). The coefficients satisfy $Ma=v$, where $i,j=0,\dots,N-1$ and

$$M_{ij}=\mu_{i+j}+z\mu_{i+j+1},\qquad v_i=\mu_i,\qquad G_N=v^{T}M^{-1}v. \tag{2}$$

This formula uses $\mu_0,\dots,\mu_{2N-1}$.

**The minimum in closed form.** Let $q_N$ be the monic polynomial of degree $N$ that is orthogonal, with respect to $\mu$, to all polynomials of lower degree. It exists and is unique by Gram–Schmidt. The bracket in (1) has degree at most $N$, has the same orthogonality, and equals 1 at $t=-1/z$. It is therefore a multiple of $q_N$:

$$1-(1+zt)p_N(t)=\frac{q_N(t)}{q_N(-1/z)} . \tag{3}$$

Inserting this in $J$ gives

$$f(z)-G_N(z)=\frac{1}{q_N(-1/z)^2}\int\frac{q_N(t)^2}{1+zt}\,d\mu>0. \tag{4}$$

So $G_N<f$.

**The bounds rise.** Going from $N$ to $N+1$ enlarges the set of trial polynomials, so the minimum cannot increase. By (3), $1-(1+zt)p_N$ has degree $N$, while $1-(1+zt)p_{N+1}$ has degree $N+1$. The two minimisers differ, and since the minimiser is unique, the minimum drops strictly. Thus $G_{N+1}>G_N$.

## 3. The lower bound is $[N-1/N]$

**Zeros of $q_N$.** Suppose $q_N$ changed sign at fewer than $N$ points of $t>0$. Multiply it by the product of the factors $t-t_j$ over those points. The result has one sign on $t\ge0$ and a nonzero integral, which contradicts orthogonality. So $q_N$ has $N$ simple zeros $t_1,\dots,t_N>0$.

**Degrees.** Define

$$Q_N(z)=(-z)^Nq_N(-1/z)=\prod_{i=1}^N(1+zt_i),\qquad Q_N(0)=1 .$$

With $s=-1/z$ we have $1+zt=z(t-s)$. Solving (3) for $p_N$ and integrating gives

$$Q_N(z)G_N(z)=(-z)^{N-1}\int\frac{q_N(t)-q_N(s)}{t-s}\,d\mu .$$

The integrand is a polynomial of degree $N-1$ in $s=-1/z$. The right side is therefore a polynomial in $z$ of degree at most $N-1$.

**Order of agreement.** Equation (4) becomes

$$f-G_N=\frac{z^{2N}}{Q_N(z)^2}\int\frac{q_N^2}{1+zt}\,d\mu .$$

Since $Q_N\ge1$ for $z>0$, this is $O(z^{2N})$. So $G_N$ agrees with the series through $z^{2N-1}$, and $G_N=[N-1/N]$.

**Poles and residues.** The numerator degree is below $N$ and the zeros of $Q_N$ are simple, so

$$G_N(z)=\sum_{i=1}^N\frac{w_i}{1+zt_i}. \tag{5}$$

Comparing powers of $z$ gives $\sum_iw_it_i^n=\mu_n$ for every $n$ less than twice $N$. Consequently $\sum_iw_ip(t_i)=\int p\,d\mu$ for every polynomial of degree less than twice $N$. Let $\ell_i$ be the polynomial of degree $N-1$ that equals 1 at $t_i$ and 0 at the other nodes. Choosing $p=\ell_i^2$ yields

$$w_i=\int\ell_i^2\,d\mu>0 .$$

The pole at $z=-1/t_i$ has residue $w_i/t_i>0$.

## 4. The upper bound is $[N/N]$

The identity $1/(1+zt)=1-zt/(1+zt)$ gives

$$f(z)=\mu_0-zf_1(z),\qquad f_1(z)=\int\frac{t\,d\mu(t)}{1+zt}.$$

The measure $t\,d\mu$ is nonnegative, has infinitely many support points and has moments $\mu_1,\mu_2,\dots$. Sections 2 and 3 apply to it. Let $G_N^{(1)}$ be its lower bound, which is (2) with every moment index raised by one, and set

$$U_N(z)=\mu_0-zG_N^{(1)}(z). \tag{6}$$

Three properties follow:

- $G_N^{(1)}<f_1$ gives $U_N>f$.
- $G_{N+1}^{(1)}>G_N^{(1)}$ gives $U_{N+1}<U_N$.
- $U_N$ has numerator and denominator degrees at most $N$, and $f-U_N=-z(f_1-G_N^{(1)})=O(z^{2N+1})$. Hence $U_N=[N/N]$.

For the poles, write $G_N^{(1)}=\sum_i\omega_i/(1+zu_i)$ with $\omega_i,u_i>0$, as in (5). Then

$$U_N(z)=v_0+\sum_{i=1}^N\frac{v_i}{1+zu_i},\qquad v_i=\frac{\omega_i}{u_i}>0,\qquad v_0=\mu_0-\sum_{i=1}^Nv_i. \tag{7}$$

The residue at $z=-1/u_i$ is $v_i/u_i>0$. Since $U_N(z)>f(z)>0$ for all $z>0$, the limit $z\to\infty$ gives $v_0\ge0$.

## 5. Convergence

By (5) and (7), each approximant is itself an integral $\int d\rho_N(t)/(1+zt)$ over a nonnegative discrete measure. For $G_N$, the moments of $\rho_N$ equal $\mu_n$ for every $n$ less than twice $N$. For $U_N$, the weight $v_0$ sits at $t=0$, and $\sum_iv_iu_i^n=\sum_i\omega_iu_i^{n-1}=\mu_n$ for every $n$ from 1 to twice $N$. The total mass is $\mu_0$.

Take either family. For each fixed $k$ and all sufficiently large $N$,

$$\int_{t>R}t^k\,d\rho_N\le\frac{1}{R}\int t^{k+1}\,d\rho_N=\frac{\mu_{k+1}}{R}.$$

With $k=0$, this shows that no mass escapes to infinity. Helly's selection theorem then supplies a subsequence converging weakly to a measure $\nu$ on $t\ge0$. The same estimate for general $k$ lets the moments pass to the limit, so $\nu$ has the moments $\mu_k$.

Carleman's theorem states that a measure on $t\ge0$ is determined by its moments if $\sum_{n\ge1}\mu_n^{-1/(2n)}=\infty$. Under this condition $\nu=\mu$. Because $1/(1+zt)$ is bounded and continuous, the subsequence of approximants converges to $f(z)$. The full sequence is monotone and bounded by $f(z)$, so it has the same limit.

## 6. From Cauchy coefficients to a Stieltjes function

Consider a dilute gas in its ground state, with undamped transitions at wavelengths $\lambda_k\le\lambda_0$ and oscillator strengths $f_k\ge0$. To first order in the number density $\mathcal N$, in SI units,

$$n-1=\frac{\mathcal N e^2}{8\pi^2\varepsilon_0m_ec^2}\sum_k\frac{f_k\lambda_k^2}{1-\lambda_k^2/\lambda^2},\qquad \lambda>\lambda_0,$$

where a continuum turns the sum into an integral. Put $t=\lambda_k^2/\lambda_0^2$, which lies between 0 and 1, and $x=\lambda_0^2/\lambda^2<1$. Then, with a nonnegative measure $\kappa$,

$$n-1=\int_0^1\frac{d\kappa(t)}{1-xt}=\sum_{k\ge0}\frac{C_k}{\lambda^{2k}},\qquad \kappa_k=\int t^k\,d\kappa=\frac{C_k}{\lambda_0^{2k}} .$$

The minus sign in the denominator places this outside the case $z>0$. The substitution $s=1-t$ repairs that:

$$1-xt=(1-x)(1+zs),\qquad z=\frac{x}{1-x}=\frac{\lambda_0^2}{\lambda^2-\lambda_0^2}>0 .$$

Let $\mu$ be the measure $\kappa$ expressed in $s$. Then

$$n-1=\frac{1}{1-x}\int_0^1\frac{d\mu(s)}{1+zs},\qquad \mu_j=\sum_{k=0}^{j}(-1)^k\binom jk\frac{C_k}{\lambda_0^{2k}} . \tag{8}$$

The prefactor is positive and does not depend on $N$. So $G_N/(1-x)$ and $U_N/(1-x)$ bound $n-1$ from below and above. Since $s\le1$, we have $\mu_j\le\mu_0$, and $\mu_j^{-1/(2j)}\ge\mu_0^{-1/(2j)}\to1$. Carleman's sum diverges, and both bounds converge to $n-1$.

## 7. Numerical illustration

The model gas has an assumed threshold wavelength $\lambda_0$ = 100 nm and an assumed long-wavelength refractivity $\kappa_0$ = 3 × 10⁻⁴. Its assumed spectrum is $d\kappa=2\kappa_0t\,dt$ on $0\le t\le1$. The results belong to this model, not to real nitrogen. The Cauchy coefficients are $C_k=2\kappa_0\lambda_0^{2k}/(k+2)$, and (8) turns the first five into moments:

| $j$ | $C_j$ | unit of $C_j$ | $\mu_j$ |
|---|---|---|---|
| 0 | 3.000 × 10⁻⁴ | 1 | 3.000 × 10⁻⁴ |
| 1 | 2.000 | nm² | 1.000 × 10⁻⁴ |
| 2 | 1.500 × 10⁴ | nm⁴ | 5.000 × 10⁻⁵ |
| 3 | 1.200 × 10⁸ | nm⁶ | 3.000 × 10⁻⁵ |
| 4 | 1.000 × 10¹² | nm⁸ | 2.000 × 10⁻⁵ |

The beam has wavelength $\lambda$ = 125 nm, so $x$ = 0.6400 and $z$ = 1.778. For this spectrum $d\mu=2\kappa_0(1-s)\,ds$, hence $\mu_j=2\kappa_0/[(j+1)(j+2)]$. Because $z>1$, the terms $\mu_j(-z)^j$ grow without bound and the series in $z$ diverges. The Padé bounds remain valid.

For $N=1$, equations (2) and (6) reduce to

$$G_1=\frac{\mu_0^2}{\mu_0+z\mu_1},\qquad U_1=\mu_0-\frac{z\mu_1^2}{\mu_1+z\mu_2}.$$

For $N=2$, the same equations require the inverse of a matrix with two rows and two columns. Division by $1-x$ gives:

| Approximant | Coefficients used | Bound on $n-1$ |
|---|---|---|
| $[0/1]$, lower | $C_0,C_1$ | 5.2326 × 10⁻⁴ |
| $[1/2]$, lower | $C_0,\dots,C_3$ | 5.5681 × 10⁻⁴ |
| $[2/2]$, upper | $C_0,\dots,C_4$ | 5.5978 × 10⁻⁴ |
| $[1/1]$, upper | $C_0,C_1,C_2$ | 5.7190 × 10⁻⁴ |

The assumed spectrum can also be integrated directly:

$$n-1=2\kappa_0\int_0^1\frac{t\,dt}{1-xt}=2\kappa_0\left[-\frac1x-\frac{\ln(1-x)}{x^2}\right],$$

which equals 5.5906 × 10⁻⁴ and lies between the two $N=2$ bounds. Adding the five Cauchy terms $C_k/\lambda^{2k}$ directly gives 5.3767 × 10⁻⁴, which is below the $[1/2]$ lower bound.

The five coefficients and the threshold thus confine the model's refractivity at this wavelength to the interval from 5.5681 × 10⁻⁴ to 5.5978 × 10⁻⁴. Its width is 0.53 % of the directly integrated value.